Variance of bias-instability threshold shifts from Poisson defects with exponential steps

## Part I. The variance law

### 1. What scaling and additivity already fix

Charge trapped in the gate stack of a transistor shifts its threshold voltage. Let V ≥ 0 be the magnitude of that shift for one device, read at one fixed time after the start of stress. If N defects are charged and defect i contributes a step sᵢ, then

V = s₁ + s₂ + … + s_N, with V = 0 when N = 0.

Three assumptions define the problem. The number N follows a Poisson distribution whose mean m is the same for all nominally identical devices. The steps are independent of each other and of N. Each step has the exponential probability density

g(s) = (1/η) exp(−s/η), s ≥ 0,

with the same η for all devices. Angle brackets denote an average over devices, and M = ⟨V⟩ is the mean shift.

The only voltage in the problem is η, and the only other parameter, m, is a pure number. The variance has the dimension of voltage squared, so

Var V = η² f(m),

where f is a dimensionless function. A second property of the problem determines f up to a factor. If N₁ and N₂ are independent Poisson numbers with means m₁ and m₂, the probability that their sum equals n is

Σₖ [e^(−m₁) m₁^k/k!] [e^(−m₂) m₂^(n−k)/(n−k)!]
= [e^(−(m₁+m₂))/n!] Σₖ [n!/(k!(n−k)!)] m₁^k m₂^(n−k)
= e^(−(m₁+m₂)) (m₁+m₂)^n/n!,

with k running from 0 to n. The last line uses the binomial theorem. The sum is again Poisson, with mean m₁ + m₂. A device with mean m₁ + m₂ is therefore statistically the same as two independent groups of defects acting together. Variances of independent contributions add, so

f(m₁ + m₂) = f(m₁) + f(m₂).

Since f is a variance, it is not negative. Additivity then makes it non-decreasing, and it gives f(rm) = r f(m) for every positive rational r. A non-decreasing function with this property is linear, f(m) = cm.

The constant c follows from very small m. One defect is then present with probability m e^(−m) = m + O(m²), while two or more are present with probability O(m²). Hence ⟨V²⟩ = m⟨s²⟩ + O(m²), and M² is itself O(m²). The term linear in m gives c = ⟨s²⟩/η². For exponential steps this number is 2, as the next section shows. Since M = mη, the result is

Var V = 2mη² = 2ηM.

The direct calculation below reaches the same law without the limit of small m. It also shows where the factor 2 comes from and what changes when an assumption fails.

### 2. Moments of one step and of the number

For a positive integer j, integration by parts gives

⟨s^j⟩ = ∫₀^∞ s^j (1/η) e^(−s/η) ds
= [−s^j e^(−s/η)]₀^∞ + j ∫₀^∞ s^(j−1) e^(−s/η) ds
= jη ⟨s^(j−1)⟩.

The boundary term vanishes at both ends, and the remaining integral is η times the average of s^(j−1). Starting from ⟨s⁰⟩ = 1,

⟨s⟩ = η,
⟨s²⟩ = 2η²,
Var s = 2η² − η² = η².

The standard deviation of an exponential step equals its mean.

For the Poisson number, Pₙ = e^(−m) mⁿ/n!. The factor n cancels one factor of the factorial:

⟨N⟩ = e^(−m) Σₙ n mⁿ/n! = m e^(−m) Σₙ m^(n−1)/(n−1)! = m,

where the last sum starts at n = 1 and equals e^m. In the same way,

⟨N(N−1)⟩ = m² e^(−m) Σₙ m^(n−2)/(n−2)! = m²,

with the sum starting at n = 2. Therefore

⟨N²⟩ = m² + m,
Var N = m² + m − m² = m.

### 3. Direct proof

Hold the number of charged defects at N = n. The mean shift is then nη. Squaring the sum of steps gives n terms sᵢ² and n(n−1) terms sᵢsⱼ with i ≠ j. Independence of the steps turns the average of each mixed term into η²:

⟨V²⟩ at fixed n = n(2η²) + n(n−1)η² = nη² + n²η².

Now average over n. Because the steps do not depend on N, their moments stay the same for every n:

⟨V⟩ = η⟨N⟩,
⟨V²⟩ = η²⟨N⟩ + η²⟨N²⟩.

Subtracting ⟨V⟩² = η²⟨N⟩² leaves

Var V = η²⟨N⟩ + η² Var N.   (A)

Equation (A) holds for any distribution of N with finite variance, provided that the steps are exponential and independent of N. The first term comes from unequal step sizes at a given number of defects. The second comes from the varying number. For a Poisson number both equal mη², so

Var V = 2mη² = 2ηM.   (B)

Half of the variance is due to the steps and half to the number. The relative width is

√(Var V)/M = √(2/m).

It falls as more defects are charged, although the absolute width grows. At fixed defect density and fixed mean shift, a smaller device has a smaller m and a larger η, and its shifts scatter more.

The law concerns the shift caused by stress. If V₀ is the threshold before stress and the shift adds to it, the variance after stress is

Var(V₀ + V) = Var V₀ + Var V + 2 Cov(V₀, V).

Equation (B) supplies the middle term. To use it on measured data one takes the difference between the two readings of each device first, and then the variance of those differences. Independent noise in the readings adds its own variance, which must be subtracted.

### 4. Steps that are not exponential

Let the steps have any distribution with mean a₁ and mean square a₂. The counting of terms in Section 3 now gives

⟨V²⟩ = a₂⟨N⟩ + a₁²⟨N(N−1)⟩ = a₂m + a₁²m²

for a Poisson number. Since M = a₁m, the second term cancels on subtracting M², and

Var V = m a₂,
Var V/M = a₂/a₁.   (C)

If all steps are equal to η, then a₂ = η² and the ratio is η. The factor 2 in (B) therefore comes from the spread of an exponential distribution and is not a property of Poisson counting alone.

A case of practical interest is a mixture: each defect has its own mean step h, drawn from some distribution, and its actual step is exponential with that mean. Then a₁ = ⟨h⟩ and a₂ = 2⟨h²⟩, so

Var V/M = 2⟨h²⟩/⟨h⟩ = 2⟨h⟩ (1 + Var h/⟨h⟩²).

The averages are over charged defects. A mixture gives a ratio above twice the mean charged step, unless all h are equal.

### 5. The whole distribution

The variance does not describe the shape of the distribution, which can be found as well. The sum of n exponential steps has density

gₙ(v) = v^(n−1) e^(−v/η)/[ηⁿ (n−1)!].

This is true for n = 1. If it holds for n, adding one more independent step gives

∫₀^v gₙ(u) g(v−u) du
= e^(−v/η)/[η^(n+1)(n−1)!] ∫₀^v u^(n−1) du
= vⁿ e^(−v/η)/[η^(n+1) n!],

which is the same expression with n replaced by n+1. The exponentials combine because u + (v−u) = v. The distribution of V thus has a probability e^(−m) located at V = 0 and, for v > 0, the density

Σₙ e^(−m) (mⁿ/n!) gₙ(v), n = 1, 2, …

The fraction e^(−m) of devices has no charged defect at all.

A compact way to obtain the moments uses the average of e^(yV), with y a variable of dimension 1/voltage and |y| < 1/η. For one step,

⟨e^(ys)⟩ = (1/η) ∫₀^∞ e^(−s(1/η−y)) ds = 1/(1−yη).

For n independent steps this is raised to the power n. The Poisson sum is an exponential series:

⟨e^(yV)⟩ = e^(−m) Σₙ (1/n!) [m/(1−yη)]ⁿ = exp{m[1/(1−yη) − 1]}.

Its logarithm is m(yη + y²η² + y³η³ + …). The coefficient of y^j/j! in this logarithm is the j-th cumulant. The first cumulant is the mean, the second the variance and the third the average of (V−M)³. They are

mη, 2mη², 6mη³.

The second repeats (B). The skewness, the third divided by the 3/2 power of the second, is

6mη³/(2mη²)^(3/2) = 3/√(2m).

It is positive and decreases slowly with m. A Gaussian with the correct mean and variance therefore misses the asymmetry of a device population with few charged defects.

### 6. Why the charged number can be Poisson

Suppose that precursor sites are scattered independently over the gate area. Divide the area into K cells, each holding one site with probability m₀/K. The chance of finding r sites is

[K!/(r!(K−r)!)] (m₀/K)^r (1−m₀/K)^(K−r).

For fixed r and K → ∞, K!/(K−r)! divided by K^r tends to 1, and the last factor tends to e^(−m₀). The limit is e^(−m₀) m₀^r/r!, a Poisson distribution with mean m₀.

Not every site is charged at the time of reading. Let each site have its own properties, such as its relaxation energy, drawn independently from a common distribution. Let p̄ be the charging probability averaged over these properties, and let sites charge independently. Given r sites, n are charged with the binomial probability. Summing over r, and writing r = n + l,

P(N=n) = Σᵣ e^(−m₀) (m₀^r/r!) [r!/(n!(r−n)!)] p̄ⁿ (1−p̄)^(r−n)
= e^(−m₀) [(m₀p̄)ⁿ/n!] Σₗ [m₀(1−p̄)]^l/l!
= e^(−m₀p̄) (m₀p̄)ⁿ/n!.

The charged number is Poisson with mean

m = m₀p̄.   (D)

The time and the bias history enter through p̄ alone. Under the stated independence, (B) holds with the same η at each stress time and at each recovery time. This requires that the step size be unrelated to the site properties that control charging. If they are related, (C) still applies, with averages over the defects that are charged at the time of reading.

### 7. When the number is not Poisson

If every device had the same number R of sites, N would be a sum of R independent variables equal to 1 with probability p̄ and 0 otherwise. Each has mean p̄ and mean square p̄, hence variance p̄ − p̄². Then ⟨N⟩ = Rp̄ and Var N = Rp̄(1−p̄). Equation (A) gives

Var V = η²Rp̄(2−p̄) = 2ηM(1 − p̄/2) = 2ηM − M²/R.   (E)

The variance is smaller than in (B) by the fraction p̄/2, which is negligible when only a small fraction of the sites is charged.

The opposite error arises if the mean number differs between devices. Let m vary with average m̄ and standard deviation cm̄. For a given m, ⟨N²⟩ = m + m². Averaging over m gives

⟨N²⟩ = m̄ + m̄²(1+c²),
Var N = m̄ + c²m̄².

With M = ηm̄, equation (A) becomes

Var V = 2ηM + c²M² = 2ηM(1 + m̄c²/2).   (F)

The correction grows with the mean number. If c stays the same during stress, a plot of Var V/M against M is a straight line with slope c² and intercept 2η. A single ratio cannot separate the two contributions.

## Part II. Multiphonon charging and a worked example

### 8. Symbols and results carried over

V is the magnitude of the stress-induced threshold shift of one device and M its mean over devices. N is the number of charged defects, with mean m, and η is the mean exponential step. Precursor sites are Poisson with mean m₀. The charging probability averaged over site properties is p̄, which gives m = m₀p̄. If charging and steps are independent,

M = mη,
Var V = 2ηM.

For a general step s and a Poisson number, Var V/M = ⟨s²⟩/⟨s⟩.

The algebra below uses atomic units, in which the electron charge, ħ and 4πε₀ equal one. The thermal energy is written Θ, because T will denote a thickness.

### 9. Rates from two parabolas

When a defect captures a carrier, its surrounding atoms relax. Describe the relaxation by one coordinate q, with q = 0 at the neutral minimum and q = 1 at the charged minimum. If both states have the same stiffness, their energies are

neutral defect plus carrier: λq²,
charged defect: λ(q−1)² + Δ.

Here λ is the relaxation energy and Δ the energy difference between the minima. The carrier is taken from a reservoir represented by one energy level. The curves cross where

λq² = λq² − 2λq + λ + Δ,

that is, at q = (λ+Δ)/(2λ). The barrier for capture is the energy there, measured from the neutral minimum:

B_c = λq² = (λ+Δ)²/(4λ).

The charged minimum lies at Δ, so the barrier for emission is

B_e = B_c − Δ = [(λ+Δ)² − 4λΔ]/(4λ) = (λ−Δ)²/(4λ).

For |Δ| < λ the crossing lies between the minima. With classical atomic motion and a common rate prefactor ν, the rates are

k_c = ν exp(−B_c/Θ), k_e = ν exp(−B_e/Θ).

Their ratio is k_c/k_e = exp(−Δ/Θ), as thermal equilibrium between the two states requires.

The charging probability p of one site gains from capture and loses by emission:

dp/dt = k_c(1−p) − k_e p = −(k_c+k_e)(p−p_eq),

with p_eq = k_c/(k_c+k_e). The deviation from equilibrium decays exponentially, so

p(t) = p_eq + [p(0)−p_eq] exp[−(k_c+k_e)t].

At resonance, Δ = 0, both rates equal k = ν exp(−λ/(4Θ)). A site that starts neutral has

p(t) = ½[1 − exp(−2kt)].

The sites have different λ, and p̄ is the average of p over them.

### 10. Electrostatics of one charge

Represent the gate stack by SiO2 of equivalent thickness T and relative permittivity κ. Spread one unit charge over the gate area A at distance x from the channel. Treat the channel and the gate as conductors, both held at zero for the extra potential φ. Then φ = az on the channel side and φ = b(T−z) on the gate side. Continuity at z = x and Gauss's law give

ax = b(T−x), a + b = 4π/(κA).

The solution for the slope at the channel is a = 4π(T−x)/(κAT). An extra gate voltage of magnitude U produces the slope U/T. To restore the original channel field it must cancel a, with the opposite sign of voltage to the trapped charge. Its magnitude is

U = aT = 4π(T−x)/(κA).

This is the smeared-charge threshold step. The potential at the sheet is the energy u of a second unit charge placed there:

u = ax = 4πx(T−x)/(κAT).

Thus u is x/T times the step, once voltage is multiplied by the unit charge. A point charge can have a larger effect than the smeared one if it sits over a narrow path that carries much of the current. The smeared result therefore sets a scale for η and does not determine it.

### 11. The example device

The device has a 50 nm by 100 nm gate and an SiO2 interlayer below a high-k film. The whole stack has T = 1.5 nm and κ = 3.9, and the defects lie at x = 0.5 nm. A precursor density of 10¹² cm⁻² gives

m₀ = 10¹² × 5000 × 10⁻¹⁴ = 50.

The temperature is 398 K, so Θ = 0.0343 eV. The stress field of 6 MV/cm is 0.6 V/nm and changes the defect level by 0.6 × 0.5 = 0.30 eV. The level is chosen to be resonant with the reservoir during stress. It lies at Δ = +0.30 eV when the oxide field is removed.

The smeared-charge step is 0.93 mV. The model takes η = 2 mV, about twice that value. The relaxation energies have a normal distribution with mean 4 eV and standard deviation 0.6 eV, and ν = 10¹⁰ s⁻¹.

At the mean relaxation energy the barrier is λ/4 = 1 eV. The rate is 10¹⁰ exp(−1/0.0343) ≈ 2 × 10⁻³ s⁻¹, so such a site is hardly charged after 1 s and nearly equilibrated after 1000 s. Averaging over all relaxation energies gives the following results, read at the end of stress:

After 1 s: m = 3.57, M = 3.57 × 2 = 7.1 mV.
After 1000 s: m = 50 × 0.336 = 16.8, M = 33.6 mV.

A simple estimate explains these numbers. Sites have responded if 2kt exceeds about one, or λ < 4Θ ln(2νt). This edge is at 3.25 eV after 1 s and 4.20 eV after 1000 s. Half of the sites below it are charged, which gives p̄ ≈ 0.05 and 0.32. The full averages are 0.07 and 0.34. Most of the difference comes from the position of the edge. At 2kt = 1 a site has already gone 63% of the way to equilibrium. The average edge of this gradual response lies about 0.08 eV higher, and a sharp edge placed there gives 0.07 and 0.34.

The variance law gives the standard deviations:

After 1 s: √(2 × 2 × 7.147) = 5.3 mV.
After 1000 s: √(2 × 2 × 33.62) = 11.6 mV.

The scatter is 75% of the mean at the shorter time and 34% at the longer one.

Now remove the field after the long stress and wait 1 s. The mean number falls to 7.3, so M = 14.7 mV and the standard deviation is √(2 × 2 × 14.67) = 7.7 mV. In the same edge picture, sites with B_e < Θ ln(νt) have emitted, which means λ < 3.73 eV. Half of the sites between 3.73 and 4.20 eV remain charged. They number about 7.6, close to the full result.

### 12. Tests of the ratio

Integrating the full distribution of Section 5 after the long stress gives a variance of 134.5 mV² and a variance-to-mean ratio of 4.00 mV. The prediction is 2η = 4 mV.

A simulation of 100000 devices tests the Poisson argument too. It draws a Poisson number of sites for each device and a relaxation energy for each site, then decides site by site whether the defect is charged. Each charged site receives an exponential step. The ratio is 3.997 mV after the long stress and 4.009 mV after recovery. Replacing the steps by equal ones of 2 mV gives 2.004 mV after the stress, in agreement with the prediction η. The mean shift changes during recovery, but the ratio does not, within the sampling error.

### 13. What the model leaves out

Each estimate below changes one feature and keeps the other parameters fixed. The reference is the long stress, with M = 33.6 mV and a ratio of 4 mV.

**Number of sites.** If each device had exactly 50 sites, the ratio would be multiplied by 1 − 0.3362/2 = 0.83. If instead the mean number varied between devices with a relative standard deviation of 0.10, the factor would be 1 + 16.81 × 0.01/2 = 1.08. The first would make η = Var V/(2M) 17% too small, and the second 8% too large.

**Repulsion.** The pair energy is u = 0.31 meV, one third of the smeared step because x/T = 1/3. To size its effect, take a Poisson number of responsive sites with mean 2m and let them reach equilibrium. Without repulsion half are charged, which reproduces m. With n sites, the weight of N charged ones is

[n!/(N!(n−N)!)] exp[−uN(N−1)/(2Θ)],

since N charges form N(N−1)/2 pairs. The mean shift falls to 31.3 mV, by 7%, and the ratio falls by 5%. A mean-field estimate gives the first number: about 15.6 charges raise a level by 4.8 meV, or 0.14Θ, and lower its occupation from 0.50 to 0.465. The ratio falls because a device with many charges resists further charging, so N varies less than a Poisson number. This equilibrium model does not follow the growth of the effect in time. It also spreads each charge over the whole gate, whereas the channel and the gate screen real point charges, so that only close pairs repel appreciably. However strong its repulsion, such a pair can at most be kept from charging twice. The smeared model therefore overestimates both percentages in this example.

**Depth.** Let the depth d be uniform between 0.2 and 0.8 nm, with mean step proportional to T−d and equal to 2 mV at 0.5 nm. The stress level becomes Δ = −0.6(d−0.5) eV, with d in nm. Deeper sites are easier to charge and have smaller steps. The mean charged step is therefore 1.72 mV, although the average over all sites is 2 mV. The mean shift is 31.4 mV and the ratio 3.51 mV. The ratio is 12% below the original 4 mV, but only 2% above twice the mean charged step. Half the ratio thus estimates the steps of charged defects, not those of all precursor sites. This estimate uses the same rate prefactor at every depth. In a real oxide, carriers tunnel less readily to deeper sites, which slows their charging and lowers the mean shift further.

**Read delay.** At zero oxide field, a delay of 1 ms loses 5% of the charge. This lowers M, but by the argument of Section 6 it leaves the ratio unchanged.

**Breakdown and new defects.** The field is 0.6 of a rough breakdown scale of 10 MV/cm. That comparison does not give a lifetime. Defects created by stress are absent from the model. If they form an independent Poisson population with the same η, the addition property of Section 1 preserves the law.

### 14. Nuclear tunnelling

Classical motion must pass over the crossing, whereas quantum oscillators can tunnel through it. Let ω be the phonon energy in atomic units, and use the dimensionless position X = (a+a†)/√2, where a and a† lower and raise the oscillator by one quantum. The potential is ½ωX². If the minima are X₀ apart, λ = ½ωX₀². The operator that shifts the oscillator by X₀ is exp[g(a†−a)], with g = X₀/√2, so

S = g² = λ/ω.

Because [a,a†] = 1, the shift operator separates as

exp[g(a†−a)] = e^(−S/2) exp(ga†) exp(−ga).

Acting with exp(−ga) to the right and exp(ga†) to the left lowers both copies of state n by the same number j. The overlap is

⟨n|exp[g(a†−a)]|n⟩ = e^(−S/2) Σⱼ [n!/(j!(n−j)!)] (−S)^j/j! = e^(−S/2) Lₙ(S),

where j runs from 0 to n and the sum defines the Laguerre polynomial Lₙ. At resonance, energy conservation couples levels with equal n. With z = exp(−ω/Θ), the thermal average of the squared overlap is

W = Σₙ (1−z)zⁿ e^(−S) Lₙ(S)².

For comparison, a classical neutral defect has a Gaussian distribution of q with variance Θ/(2λ). The vertical energy gap λ − 2λq has mean λ and variance 2λΘ. Its density at zero gap, multiplied by the level spacing ω, is

W_cl = ω exp(−λ/(4Θ))/√(4πλΘ).

The tunnelling correction multiplies each classical rate by W/W_cl. For a phonon energy of 0.05 eV, this factor is 3.6 at λ = 4 eV. Applying the appropriate factor at each λ raises the mean shift after the long stress from 33.6 to 38.8 mV, by 15%. The correction is large for one rate but moderate for the mean, because the edge in λ depends on the logarithm of the rate. Both numbers are sensitive to the assumed phonon energy: at 0.02 eV the factor is 1.2 and the mean shift rises by 3%, while at 0.08 eV the factor is about 21 and the mean shift rises by 32%. It changes p̄ and leaves the variance law intact.

### 15. Relation to real gate stacks

The area, temperature, field and defect density are rough values for bias-temperature stress of a small high-k transistor. An equivalent thickness of 1.5 nm is on the thick side for advanced logic. The single depth, single reservoir level and normal distribution of relaxation energies are simplifications, and the complete removal of the oxide field favours fast recovery. The calculated loss of more than half the shift in 1 s depends strongly on the level shift of 0.30 eV. With half that level shift, the loss would be about one third. It is therefore not a prediction for a particular technology. Real stacks have defects at different depths and devices with different mean numbers. In this example those departures move the variance-to-mean ratio by −12% and +8%, respectively. An estimate of η from Var V/(2M) needs these effects to be small or separately determined. The numerical output lists the values used here.

Numbers as computed

```
Temperature: 398 K
Thermal energy: 0.0343 eV
Gate length: 50 nm
Gate width: 100 nm
Equivalent thickness of stack: 1.5 nm
Defect depth: 0.5 nm
Relative permittivity: 3.9
Precursor density: 1e+12 cm^-2
Mean precursor sites per device: 50
Stress field: 6 MV/cm
Level shift on field removal: 0.3 eV
Mean step eta: 2 mV
Smeared-charge step: 0.928 mV
Mean relaxation energy: 4 eV
Relaxation-energy standard deviation: 0.6 eV
Mean-energy defect barrier at resonance: 1 eV
Rate prefactor: 1e+10 s^-1
Short stress, time: 1 s
Short stress, mean charged defects: 3.573
Short stress, mean shift: 7.147 mV
Short stress, standard deviation: 5.347 mV
Long stress, time: 1000 s
Long stress, mean charged defects: 16.81
Long stress, mean shift: 33.62 mV
Long stress, standard deviation: 11.6 mV
Recovery after long stress, time: 1 s
Recovery after long stress, mean charged defects: 7.335
Recovery after long stress, mean shift: 14.67 mV
Recovery after long stress, standard deviation: 7.66 mV
Long stress, charging probability: 0.3362
Long stress, variance by quadrature: 134.5 mV^2
Long stress, variance/mean by quadrature: 4 mV
Simulated devices: 100000
Simulation, stress variance/mean: 3.997 mV
Simulation, recovery variance/mean: 4.009 mV
Simulation, equal steps variance/mean: 2.004 mV
Fixed site number, variance/(2 eta mean): 0.8319
Relative spread of mean count: 0.1
Spread count, variance/(2 eta mean): 1.084
Pair repulsion energy: 0.3093 meV
Repulsion, mean shift: 31.26 mV
Repulsion, variance/(2 eta mean): 0.9499
Depth half-width: 0.3 nm
Depth spread, mean shift: 31.39 mV
Depth spread, mean charged step: 1.724 mV
Depth spread, variance/mean: 3.505 mV
Read delay: 0.001 s
Charge lost in read delay: 5.178 %
Phonon energy: 0.05 eV
Nuclear tunnelling rate factor at mean energy: 3.563
Mean shift with nuclear tunnelling: 38.76 mV
Stress field/rough breakdown scale: 0.6
```
